# The Fröhlich coupling constant for gallium-arsenide-like parameters: a numerical check

```python
"""Frohlich coupling constant of an electron in a polar semiconductor.

Result under test:
  alpha = e^2/(4 pi eps0 hbar) * kappa * sqrt(m/(2 hbar omega)),
  kappa = 1/eps_inf - 1/eps_static,
and alpha is about 0.07 for m = 0.067 free masses, hbar omega = 36 meV,
eps_inf = 10.9, eps_static = 12.9.
Symbols: omega = longitudinal optical (LO) frequency, m = band mass,
r_p = sqrt(hbar/(2 m omega)) = polaron length, x = q r_p,
|V_q|^2 = e^2 hbar omega kappa/(2 eps0 Volume q^2) = coupling to mode q.
Scaled energies are in units of hbar omega, scaled wavevectors in 1/r_p.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

# Inputs (rough typical values for gallium arsenide)
mass_ratio = 0.067
phonon_eV = 0.036
eps_inf, eps_static = 10.9, 12.9
temperature = 300.0          # K
gap_eV = 1.42                # rough band gap
lattice_nm = 0.565           # rough cubic lattice constant
density_cm3 = 1e16           # chosen carrier density

# Derived formula, in SI units
mass = mass_ratio * sc.m_e
phonon_J = phonon_eV * sc.e
omega = phonon_J / sc.hbar


def coupling(e_inf, e_stat):
    return (sc.e**2 / (4 * np.pi * sc.epsilon_0 * sc.hbar)
            * (1 / e_inf - 1 / e_stat) * np.sqrt(mass / (2 * phonon_J)))


kappa = 1 / eps_inf - 1 / eps_static
alpha = coupling(eps_inf, eps_static)
r_p = np.sqrt(sc.hbar / (2 * mass * omega))
r_p_nm = r_p * 1e9
coulomb_eV = sc.e / (4 * np.pi * sc.epsilon_0 * r_p)
assert abs(alpha - 0.07) < 0.005

# Test: the loss function of a one-mode crystal carries all of kappa
# and peaks at the LO energy (energies in meV, small damping)
lo_meV = 1e3 * phonon_eV
to_meV = lo_meV * np.sqrt(eps_inf / eps_static)
damping = 0.2


def loss(w):
    eps = eps_inf + (eps_static - eps_inf) * to_meV**2 / (
        to_meV**2 - w**2 - 1j * damping * w)
    return (-1 / eps).imag


weight = quad(lambda w: loss(w) / w, 0, 100, limit=500,
              points=[lo_meV - 1, lo_meV, lo_meV + 1])[0]
weight += quad(lambda w: loss(w) / w, 100, 5000, limit=500)[0]
assert abs(2 / np.pi * weight / kappa - 1) < 1e-5
w_grid = np.linspace(20, 50, 30001)
peak_meV = w_grid[np.argmax(loss(w_grid))]
assert abs(peak_meV - lo_meV) < 0.01

# Test: a linearly driven oscillator is lowered by g^2/(hbar omega)
levels, drive = 40, 0.3
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
h_osc = np.diag(np.arange(levels)) + drive * (lower + lower.T)
assert abs(np.linalg.eigvalsh(h_osc)[0] + drive**2) < 1e-10

# Test: phonon exchange between static charges (slightly smeared, so that
# the q integral converges) gives the lattice part of Coulomb's law
vq2_q2 = sc.e**2 * phonon_J * kappa / (2 * sc.epsilon_0)  # |V_q|^2 q^2 Volume
distance = 5e-9
sine_integral = quad(lambda t: np.sinc(t / np.pi) * np.exp(-t**2 / 400),
                     0, 140, limit=1000)[0]
exchange = -2 * vq2_q2 / phonon_J * sine_integral / (2 * np.pi**2 * distance)
static_pair = sc.e**2 / (4 * np.pi * sc.epsilon_0 * eps_static * distance)
fast_pair = sc.e**2 / (4 * np.pi * sc.epsilon_0 * eps_inf * distance)
assert abs(exchange / (static_pair - fast_pair) - 1) < 1e-7

# Test: second-order energy by quadrature over q in 1/nm, in eV
vq2_eV2nm = vq2_q2 / sc.e**2 * 1e9
kin_eVnm2 = sc.hbar**2 / (2 * mass) / sc.e * 1e18
shift_eV = -quad(lambda q: vq2_eV2nm / (2 * np.pi**2)
                 / (phonon_eV + kin_eVnm2 * q**2), 0, np.inf)[0]
assert abs(-shift_eV / phonon_eV / alpha - 1) < 1e-7

# Test: phonon number in the cloud is alpha/2
cloud = quad(lambda q: vq2_eV2nm / (2 * np.pi**2)
             / (phonon_eV + kin_eVnm2 * q**2)**2, 0, np.inf)[0]
assert abs(cloud / (alpha / 2) - 1) < 1e-7


# Test: shift of a moving electron, and the mass that follows from it
def moving_shift(k):
    """Second-order shift per alpha, scaled units, angle-averaged."""
    def integrand(x):
        b = 2 * k * x
        return np.arctanh(b / (1 + x * x)) / b
    near = quad(integrand, 0, 5, epsabs=1e-12, epsrel=1e-12, limit=300)[0]
    far = quad(integrand, 5, np.inf, epsabs=1e-12, epsrel=1e-12,
               limit=300)[0]
    return -2 / np.pi * (near + far)


for k in (0.3, 0.7):
    assert abs(moving_shift(k) + np.arcsin(k) / k) < 1e-7
k_small = 0.05
curvature = (moving_shift(k_small) + 1) / k_small**2
assert abs(curvature * 6 + 1) < 3e-3   # remainder is of order k_small^2
polaron_mass = mass_ratio / (1 - alpha / 6)


# Next order in alpha: explicit sum over two-phonon states, x = tan(theta)
def fourth_order(n):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    x = np.tan(np.pi / 4 * (nodes + 1))
    w = np.pi / 4 * weights
    x1, x2 = x[:, None], x[None, :]
    d1, d2 = 1 + x1**2, 1 + x2**2
    b = 2 * x1 * x2
    two_phonon = np.arctanh(b / (2 + x1**2 + x2**2)) / b
    total = np.sum(w[:, None] * w[None, :] * (d2 / d1 + 1) * two_phonon)
    return 0.5 - 4 / np.pi**2 * total


c4 = fourth_order(400)
closed = -(2 * np.log(1 + np.sqrt(2)) - 1.5 * np.log(2) - np.sqrt(0.5))
assert abs(c4 - fourth_order(250)) < 1e-5
assert abs(c4 - closed) < 1e-5
two_phonon_pct = 100 * abs(c4) * alpha

# Thermal phonons: absorption integral has zero real part at k = 0
# (parabolic band without cutoff)
eta = 1e-3
marks = [0.99, 1.0, 1.01]
real_part = quad(lambda x: (1 - x*x) / ((1 - x*x)**2 + eta**2), 0, 2,
                 points=marks, limit=500)[0]
real_part += quad(lambda x: (1 - x*x) / ((1 - x*x)**2 + eta**2),
                  2, np.inf)[0]
imag_part = quad(lambda x: -eta / ((1 - x*x)**2 + eta**2), 0, 2,
                 points=marks, limit=500)[0]
imag_part += quad(lambda x: -eta / ((1 - x*x)**2 + eta**2), 2, np.inf)[0]
assert abs(real_part) < 3e-3           # finite eta leaves terms of order eta
assert abs(imag_part + np.pi / 2) < 3e-3
occupation = 1 / np.expm1(phonon_J / (sc.k * temperature))
absorption_rate = 2 * alpha * omega * occupation
width_meV = sc.hbar * absorption_rate / sc.e * 1e3

# Two-band model, conduction states only: bent band, Bloch overlap and
# zone cutoff. The valence term is left out; it has the opposite sign and
# is larger than the change found here, so the sign of the net change differs
gap = gap_eV / phonon_eV


def band(x):
    return gap / 2 * (np.sqrt(1 + 4 * x * x / gap) - 1)


def overlap(x):
    return (gap + band(x)) / (gap + 2 * band(x))


x_test = 5.0
off = np.sqrt(gap) * x_test
vals, vecs = np.linalg.eigh(np.array([[0.0, off], [off, -gap]]))
assert abs(vals[1] - band(x_test)) < 1e-9
assert abs(vecs[0, 1]**2 - overlap(x_test)) < 1e-9
cell_nm3 = lattice_nm**3 / 4
zone_q = (6 * np.pi**2 / cell_nm3)**(1 / 3)
x_zone = zone_q * r_p_nm
cut_only = 2 / np.pi * quad(lambda x: 1 / (1 + x*x), 0, x_zone, limit=300)[0]
bent = 2 / np.pi * quad(lambda x: overlap(x) / (1 + band(x)), 0, x_zone,
                        limit=300)[0]
cut_pct, bent_pct = 100 * (cut_only - 1), 100 * (bent - 1)

# Static Debye screening by free carriers
debye_m = np.sqrt(sc.epsilon_0 * eps_inf * sc.k * temperature
                  / (density_cm3 * 1e6 * sc.e**2))
d = r_p / debye_m
screened = 2 / np.pi * quad(lambda x: x**4 / (x*x + d*d)**2 / (1 + x*x),
                            0, np.inf, limit=300)[0]
screen_pct = 100 * (screened - 1)
plasma_meV = 1e3 * sc.hbar / sc.e * np.sqrt(
    density_cm3 * 1e6 * sc.e**2 / (sc.epsilon_0 * eps_inf * mass))
assert plasma_meV < lo_meV             # plasma oscillation slower than LO mode
assert 100 * occupation > max(abs(bent_pct), abs(screen_pct), two_phonon_pct)

print(f"band mass: {mass_ratio} free-electron masses")
print(f"LO phonon energy: {lo_meV:.1f} meV")
print(f"high-frequency permittivity: {eps_inf} (relative)")
print(f"static permittivity: {eps_static} (relative)")
print(f"transverse phonon energy implied: {to_meV:.1f} meV")
print(f"loss-function peak: {peak_meV:.2f} meV")
print(f"kappa = 1/eps_inf - 1/eps_static: {kappa:.6f} (no unit)")
print(f"polaron length r_p: {r_p_nm:.3f} nm")
print(f"vacuum Coulomb energy at r_p: {1e3*coulomb_eV:.1f} meV")
print(f"kappa times that energy: {1e3*kappa*coulomb_eV:.3f} meV")
print(f"coupling constant alpha: {alpha:.4f} (no unit)")
print(f"alpha from numerical energy shift: {-shift_eV/phonon_eV:.4f}")
print(f"alpha if eps_inf = {eps_inf-0.1:.1f}: "
      f"{coupling(eps_inf-0.1, eps_static):.4f}")
print(f"alpha if eps_inf = {eps_inf+0.1:.1f}: "
      f"{coupling(eps_inf+0.1, eps_static):.4f}")
print(f"energy shift at zero temperature: {1e3*shift_eV:.3f} meV")
print(f"mean phonon number in cloud: {cloud:.4f}")
print(f"polaron mass: {polaron_mass:.5f} free-electron masses")
print(f"mass increase: {100*(polaron_mass/mass_ratio-1):.2f} percent")
print(f"coefficient of alpha^2 in energy/phonon energy: {c4:.5f}")
print(f"two-phonon change of shift: {two_phonon_pct:.2f} percent")
print(f"temperature: {temperature:.0f} K")
print(f"thermal phonon number N: {occupation:.3f}")
print(f"thermal increase of shift: {100*occupation:.0f} percent")
print(f"shift with thermal phonons: {1e3*shift_eV*(1+occupation):.2f} meV")
print(f"phonon absorption time: {1e12/absorption_rate:.2f} ps")
print(f"level width from absorption: {width_meV:.2f} meV")
print(f"rough band gap: {gap_eV} eV")
print(f"rough lattice constant: {lattice_nm} nm")
print(f"zone radius: {zone_q:.2f} 1/nm")
print(f"zone radius times r_p: {x_zone:.1f} (no unit)")
print(f"zone cutoff alone, change of shift: {cut_pct:.1f} percent")
print(f"two-band model with cutoff, conduction states only, change: {bent_pct:.1f} percent")
print(f"carrier density: {density_cm3:.0e} cm^-3")
print(f"Debye length: {debye_m*1e9:.1f} nm")
print(f"plasma energy: {plasma_meV:.2f} meV")
print(f"static screening, change of shift: {screen_pct:.1f} percent")
print("verified")
```

Printed output:

```
band mass: 0.067 free-electron masses
LO phonon energy: 36.0 meV
high-frequency permittivity: 10.9 (relative)
static permittivity: 12.9 (relative)
transverse phonon energy implied: 33.1 meV
loss-function peak: 36.00 meV
kappa = 1/eps_inf - 1/eps_static: 0.014224 (no unit)
polaron length r_p: 3.974 nm
vacuum Coulomb energy at r_p: 362.3 meV
kappa times that energy: 5.153 meV
coupling constant alpha: 0.0716 (no unit)
alpha from numerical energy shift: 0.0716
alpha if eps_inf = 10.8: 0.0758
alpha if eps_inf = 11.0: 0.0674
energy shift at zero temperature: -2.577 meV
mean phonon number in cloud: 0.0358
polaron mass: 0.06781 free-electron masses
mass increase: 1.21 percent
coefficient of alpha^2 in energy/phonon energy: -0.01592
two-phonon change of shift: 0.11 percent
temperature: 300 K
thermal phonon number N: 0.331
thermal increase of shift: 33 percent
shift with thermal phonons: -3.43 meV
phonon absorption time: 0.39 ps
level width from absorption: 1.70 meV
rough band gap: 1.42 eV
rough lattice constant: 0.565 nm
zone radius: 10.95 1/nm
zone radius times r_p: 43.5 (no unit)
zone cutoff alone, change of shift: -1.5 percent
two-band model with cutoff, conduction states only, change: 4.8 percent
carrier density: 1e+16 cm^-3
Debye length: 39.5 nm
plasma energy: 4.35 meV
static screening, change of shift: -13.3 percent
verified
```
